# Stefan flow in transport-limited deposition

## Setting and result

Vapour A crosses a gas film of thickness $\delta$ and is consumed at a flat surface. Each mole of A consumed releases $\nu \ge 0$ moles of a gas P there. The rest of the film is an inert gas I.

Conventions:

- $y$ is the distance from the surface; the film edge is at $y=\delta$.
- Molar fluxes $N_i$ count as positive **toward the surface**.
- $x$ is the mole fraction of A, with $x=x_s$ at $y=0$, $x=x_b$ at $y=\delta$, and $0\le x_s<x_b<1$.
- $c=p/(RT)$ is the total molar density of the ideal gas, uniform because $p$ and $T$ are taken as uniform.

The state is steady and no reaction or condensation occurs inside the film, so every $N_i$ is independent of $y$. The surface neither takes up nor releases I. Hence

$$N_P=-\nu N_A,\qquad N_I=0,\qquad N_t=\sum_i N_i=(1-\nu)N_A .$$

Define $\varphi(x)=1+(\nu-1)x=(1-x)+\nu x$, which is positive for $0\le x<1$. Write $\varphi_s=\varphi(x_s)$ and $\varphi_b=\varphi(x_b)$.

**Result**, for $\nu\ne1$:

$$\boxed{N_A=\frac{cD}{\delta}\,\frac{1}{\nu-1}\,\ln\frac{1+(\nu-1)x_b}{1+(\nu-1)x_s}}$$

For $\nu=1$ it is replaced by its limit, Fick's law without net flow, $N_A=cD(x_b-x_s)/\delta$.

## Derivation 1: Stefan–Maxwell equations

**Step 1: local balance.** Let all binary diffusivities equal $D$. With fluxes positive toward the surface, the Stefan–Maxwell equation for A is

$$cD\,\frac{dx}{dy}=\sum_{j\ne A}\left(x_jN_A-xN_j\right).$$

**Step 2: insert the surface stoichiometry.** The term for P is $(x_P+\nu x)N_A$ and the term for I is $x_IN_A$. Since $x_P+x_I=1-x$,

$$cD\,\frac{dx}{dy}=N_A\left[1+(\nu-1)x\right]=N_A\,\varphi(x).$$

**Step 3: separate and integrate.** $N_A$ is constant and $\varphi>0$, so

$$\frac{N_A\delta}{cD}=\int_{x_s}^{x_b}\frac{dx}{1+(\nu-1)x}
=\frac{1}{\nu-1}\ln\frac{\varphi_b}{\varphi_s}.$$

This is the boxed result. For $\nu=1$ the integrand is 1 and the integral is $x_b-x_s$.

**Profile.** Integrating up to $y$ instead of $\delta$ gives

$$\varphi(x(y))=\varphi_s\left(\frac{\varphi_b}{\varphi_s}\right)^{y/\delta}.$$

**Split of the flux.** Step 2 can be written $N_A=xN_t+cD\,dx/dy$. The net flow carries the fraction $(1-\nu)x$ of $N_A$, and diffusion carries the fraction $\varphi(x)$.

## Derivation 2: counting random walkers

This route uses no differential flux law.

**Step 1: model.** Divide the film into planes $j=0,1,\dots,n$ with spacing $a=\delta/n$ and $n\ge2$. Each plane holds $ca$ moles per area. Molecules of every kind hop independently, inward ($j\to j-1$) at rate $k_i$ and outward ($j\to j+1$) at rate $k_o$. Planes $0$ and $n$ are reservoirs with fractions $x_s$ and $x_b$ of A.

The variance of a walker's position grows at the rate $a^2(k_i+k_o)$, which defines $2D$. Summing over all species, the net inward flux is

$$N_t=ca\,(k_i-k_o).$$

**Step 2: crossing probabilities.** Let $h_j$ be the probability that a walker at plane $j$ reaches $n$ before $0$, and let $r=k_i/k_o$. Conditioning on the next hop gives

$$h_{j+1}-h_j=r\,(h_j-h_{j-1}),\qquad h_0=0,\quad h_n=1 .$$

The increments form a geometric sequence, so for $r\ne1$

$$h_j=\frac{r^j-1}{r^n-1}.$$

A walker that has just left plane $0$ crosses the film with probability $h_1=(r-1)/(r^n-1)$. One that has just left plane $n$ crosses with probability $1-h_{n-1}=r^{n-1}(r-1)/(r^n-1)$.

**Step 3: net flux of A.** Walkers that return to their own reservoir contribute nothing. The others give

$$N_A=ca\left[k_ix_b(1-h_{n-1})-k_ox_sh_1\right].$$

With $k_i=rk_o$ and $cak_o(r-1)=N_t$ this becomes

$$N_A=N_t\,\frac{r^nx_b-x_s}{r^n-1}.$$

**Step 4: the case $r=1$.** Here $h_j=j/n$ and $k_i=k_o=D/a^2$. The same count gives $N_A=cD(x_b-x_s)/\delta>0$. For $\nu=1$ the net flux vanishes, so $r=1$ and this is the answer. For $\nu\ne1$, $r=1$ would mean $N_t=0$ and thus $N_A=0$, a contradiction; hence $r\ne1$ and $N_A\ne0$.

**Step 5: close with the stoichiometry.** Put $N_t=(1-\nu)N_A$ into Step 3 and cancel $N_A$:

$$r^n-1=(1-\nu)(r^nx_b-x_s)\quad\Rightarrow\quad r^n=\frac{\varphi_s}{\varphi_b}.$$

**Step 6: continuum limit.** Let $\Lambda=\ln(\varphi_s/\varphi_b)$, so that $r=e^{\Lambda/n}$. The definition of $D$ gives $k_o=2D/[a^2(1+r)]$. Then

$$N_A=\frac{cak_o(r-1)}{1-\nu}=\frac{cD}{\delta}\,\frac{2n}{1-\nu}\,\frac{r-1}{r+1}
=\frac{cD}{\delta}\,\frac{2n}{1-\nu}\tanh\frac{\Lambda}{2n}.$$

At fixed $D$ and $\delta$, $2n\tanh(\Lambda/2n)\to\Lambda$ as $n\to\infty$. Therefore

$$N_A=\frac{cD}{\delta}\,\frac{\Lambda}{1-\nu}=\frac{cD}{\delta}\,\frac{1}{\nu-1}\ln\frac{\varphi_b}{\varphi_s},$$

the boxed result again.

## Correction factor and dilute limit

Divide by the Fick flux $N_F=cD(x_b-x_s)/\delta$:

$$E=\frac{N_A}{N_F}=\frac{1}{x_b-x_s}\int_{x_s}^{x_b}\frac{dx}{\varphi(x)} .$$

So $E$ is the mean of $1/\varphi$ over the composition interval. It exceeds 1 for $\nu<1$, where the net flow runs toward the surface, and is below 1 for $\nu>1$, where it runs away from it.

Expanding $1/\varphi$ to first order in $x$ gives

$$E\approx1+(1-\nu)\,\frac{x_b+x_s}{2},$$

which tends to 1 for dilute A.

## Zn vapour condensing through N₂

Zn is A, N₂ is I, and no gas is released: $\nu=0$. Then

$$N_{\mathrm{Zn}}=\frac{cD}{\delta}\ln\frac{1-x_s}{1-x_b}.$$

Take a model film at 850 K and 20000 Pa with $x_b=$ 0.4. The diffusivity $D=$ 5 cm²/s, the thickness $\delta=$ 5 mm and the surface fraction $x_s=$ 0.05 are assumed.

- Molar density: $c=$ 2.83 mol/m³.
- Fick flux: $N_F=$ 0.0990 mol/(m² s).
- Flux with Stefan flow: $N_{\mathrm{Zn}}=$ 0.130 mol/(m² s), so $E=$ 1.31.
- Deposited mass, with 65.38 amu per Zn atom: 8.50 g/(m² s).

At the film edge the net flow carries the fraction 0.4 of the Zn flux; at the surface it carries 0.05. The N₂ fraction at mid-film is $\sqrt{(1-x_s)(1-x_b)}=$ 0.755.

Varying $x_b$ with the other inputs fixed:

| $x_b$ | $N_{\mathrm{Zn}}$ in mol/(m² s) | $E$ | first-order $E$ |
|---|---|---|---|
| 0.1 | 0.0153 | 1.08 | 1.07 |
| 0.2 | 0.0486 | 1.15 | 1.12 |
| 0.4 | 0.130 | 1.31 | 1.23 |
| 0.6 | 0.245 | 1.57 | 1.32 |

The first-order estimate lies below $E$ in every row, since the omitted terms of $1/(1-x)=1+x+x^2+\dots$ are positive.

## What each route assumes

**Both routes**

- A steady, planar film of ideal gas at uniform $p$ and $T$.
- Fixed $x_s$ and $x_b$, no reaction or condensation inside the film, and no net flux of inert gas.
- A constant $D$, independent of composition and position.

**Derivation 1**

- The Stefan–Maxwell equations hold at each point, with diffusion driven by composition gradients alone.
- The binary diffusivities are equal. For $\nu=0$ with P absent, the A–I pair is the one pair present, so this condition drops out.

**Derivation 2**

- Molecules hop independently, with rates that are the same for all species and all planes. This is used for $\nu=0$ too, because $N_t$ is summed over A and I.
- The plane spacing tends to zero at fixed $D$ and $\delta$.

In Derivation 1, $D$ is the coefficient in a local force balance; in Derivation 2 it is half the growth rate of a variance. Both routes give $N_A=cD(x_b-x_s)/\delta$ at $\nu=1$, which identifies the two meanings.